Passivity of a fitted transformer model inferred from scattering readings

1. Model, data and question

A symmetric, reciprocal spiral transformer on silicon is treated as a two-port with S₁₁ = S₂₂ and S₁₂ = S₂₁. Signals vary as exp(st), with s = jω on the frequency axis. Both ports have the same real reference resistance, and the waves are normalised so that their squared magnitudes are powers. A sinusoidal incident wave a then delivers the net power |a|² − |Sa|².

The orthonormal vectors u₊ = (1, 1)/√2 and u₋ = (1, −1)/√2 satisfy

S u± = h± u±,  h± = S₁₁ ± S₂₁.

The singular values of S are therefore |h₊| and |h₋|. The vector-fitted model is taken to have one pole pair in each mode, in the form

h(s) = d + r s/(s² + κs + ω₀²),  κ > 0, ω₀ > 0,

with real d and r. Mode labels are dropped where both modes obey the same formula. At s = jω₀ the response is real and equals g = d + r/κ, so that r = κ(g − d).

The following readings are made for this exercise and rounded to three decimals.

Frequency (GHz) | Re S₁₁ | Im S₁₁ | Re S₂₁ | Im S₂₁
5 | −0.376 | 0.817 | 0.288 | 0.160
12 | 0.730 | −0.503 | −0.149 | −0.306

Each real or imaginary part carries an independent error of mean zero and standard deviation σ = 0.004, rounding included. The frequencies are taken as free of error. The task is to infer d, g, κ and ω₀ for each mode, to decide whether the resulting model is passive, and to carry the data errors through to that decision.

2. The Hamiltonian test

Let S(s) = D + C(sI − A)⁻¹B, with real matrices and all eigenvalues of A in the open left half-plane. Let no singular value of D equal 1, and define

P = I − DᵀD,  Q = I − DDᵀ.

Both matrices are invertible. A unit singular value of S(jω) means that nonzero vectors u and v exist with Su = v and Sᴴv = u. Introduce

x = (jωI − A)⁻¹Bu,  y = (−jωI − Aᵀ)⁻¹Cᵀv.

The two singular-vector equations become v = Cx + Du and u = Bᵀy + Dᵀv. Elimination gives

u = P⁻¹(DᵀCx + Bᵀy),
v = Q⁻¹Cx + DP⁻¹Bᵀy,

where I + DP⁻¹Dᵀ = Q⁻¹ was used. The definitions of x and y also read jωx = Ax + Bu and jωy = −Aᵀy − Cᵀv. Inserting u and v yields

M (x; y) = jω (x; y),

with the block rows of M

first row: A + BP⁻¹DᵀC,  BP⁻¹Bᵀ
second row: −CᵀQ⁻¹C,  −Aᵀ − CᵀDP⁻¹Bᵀ.

This M is a Hamiltonian matrix: its off-diagonal blocks are symmetric, and its lower right block is minus the transpose of its upper left block.

The vector (x; y) is nonzero, because x = y = 0 would give u = 0. Conversely, let jω be an eigenvalue of M with eigenvector (x; y), and define u and v by the elimination formulas. Since A has no imaginary eigenvalue, the steps can be reversed and give Su = v and Sᴴv = u. If u were zero, v = Su would vanish, and then x and y would vanish too. Hence S(jω) has a unit singular value exactly when jω is an eigenvalue of M.

Now suppose that the largest singular value of D is below 1 and that M has no imaginary eigenvalue, zero included. The largest singular value of S(jω) is continuous in ω, tends to that of D as |ω| → ∞, and never equals 1. It therefore stays below 1 at every frequency. For fixed unit vectors a and b, the function bᴴS(s)a is analytic and bounded in the right half-plane, so the maximum-modulus principle extends the bound to Re s > 0. The model is passive.

3. Eigenvalues for the transformer

Each mode has the realisation

A = [0, ω₀; −ω₀, −κ],  B = (0, √r)ᵀ,  C = (0, √r),  D = d,

for r > 0. In the two-port the matrices A of the modes form diagonal blocks, while u₊ and u₋ connect the modes to the ports. Because u₊ and u₋ are orthonormal, M separates into one block of size four for each mode.

Put e = r/(1 − d²) and m = κ − de. With z = (λ² + ω₀²)/λ, the eigenvalue equations of one block reduce to

(z + m)x₂ = e y₂,  (z − m)y₂ = −e x₂.

They have a nonzero solution when z² = m² − e². Substituting r = κ(g − d) gives m² − e² = κ²(1 − g²)/(1 − d²). The characteristic equation is therefore

(λ² + ω₀²)² + Wλ² = 0,  W = κ²(g² − 1)/(1 − d²).

Take |d| < 1. If W < 0, setting λ = jω makes the first term non-negative and the second non-negative as well. Both would have to vanish, which requires ω = ω₀ and ω = 0 together and contradicts ω₀ > 0. No eigenvalue is imaginary. If W > 0, the positive crossing frequencies are

ω_high, ω_low = √(ω₀² + W/4) ± √W/2.

Their separation is √W and their product is ω₀². Between them |h| > 1, since this interval contains ω₀, where |h| = |g| > 1.

The case W = 0 shows that an imaginary eigenvalue does not by itself prove a violation. Then |g| = 1, and with ξ = (ω² − ω₀²)/(κω) the response satisfies |h|² = (1 + d²ξ²)/(1 + ξ²) ≤ 1. The singular value touches 1 at ω₀ without exceeding it.

4. Inferring the parameters

In terms of ξ the mode response is

h = d + (g − d)/(1 + jξ).

Write h = X + jY and t = 1/(1 + ξ²). Then X − d = (g − d)t and Y = −(g − d)tξ, so that (X − d)(g − X) = Y². The readings of one mode lie on a circle whose diameter joins d and g on the real axis. With centre c and radius ρ, two readings give

c = (X₁² + Y₁² − X₂² − Y₂²)/[2(X₁ − X₂)],
ρ = √[(X₁ − c)² + Y₁²].

Stability decides which end of the diameter is g. Both modes have Y₁ > 0 and Y₂ < 0. The choice g = c + ρ, d = c − ρ makes ξ = −Y/(X − d) negative at the lower frequency and positive at the upper one. Exchanging the ends replaces ξ by −1/ξ and reverses both signs. The definition of ξ gives κω₁ξ₁ + ω₀² = ω₁² and the same equation for reading 2, hence

κ = (ω₁² − ω₂²)/(ω₁ξ₁ − ω₂ξ₂),
ω₀² = ω₁² − κω₁ξ₁.

With ω₁ < ω₂, the first choice gives κ > 0 and the exchanged choice gives κ < 0. Stability selects the first. The readings then yield the following values, whose standard errors are derived in section 6.

Quantity | Mode + | Mode −
d | -0.9610 ± 0.0150 | -0.9399 ± 0.0067
g | 1.0054 ± 0.0099 | 0.9003 ± 0.0057
κ/2π (GHz) | 10.01 ± 0.13 | 9.01 ± 0.09
ω₀/2π (GHz) | 9.00 ± 0.01 | 11.50 ± 0.01

5. Verdict on the inferred model

The singular values of D are |d₊| and |d₋|, both below 1. In the minus mode g is also below 1 in magnitude, so W is negative and this mode contributes no imaginary eigenvalue.

In the plus mode g exceeds 1, and W/(2π)² = 14.3 GHz². The corresponding block of M has imaginary eigenvalues at the frequencies

ω_low/2π = 7.31 GHz,  ω_high/2π = 11.1 GHz.

The inferred model is not passive. Between these frequencies an incident wave in the plus mode returns with more power than it brought. The readings themselves do not show this: |h₊| is 0.9810 at the lower measured frequency and 0.9960 at the upper one. The violation lies between the samples, where the eigenvalues locate it.

6. How the data errors carry through

The real and imaginary parts of h₊ and h₋ are sums and differences of independent readings with equal variance. Their errors are mutually uncorrelated and have standard deviation σₕ = √2 σ. To first order, resolve the error of each reading into a part ε along the radius of the circle and a part τ along its tangent. This is a rotation, so ε₁, ε₂, τ₁ and τ₂ are uncorrelated and also have standard deviation σₕ.

Write h = c + ρ exp(jθ), for which ξ = −tan(θ/2) and t = cos²(θ/2). The radial part of dh is dρ + cos θ dc. Since c = (g + d)/2 and ρ = (g − d)/2, this becomes

tᵢ dg − (1 − tᵢ) dd = εᵢ,  i = 1, 2,

where dd denotes the error of d. With δ = t₂ − t₁ the solution is

dg = [(1 − t₁)ε₂ − (1 − t₂)ε₁]/δ,
dd = [t₁ε₂ − t₂ε₁]/δ,
dc = (ε₂ − ε₁)/(2δ).

The standard errors of the two ends of the diameter follow:

σ_g = σₕ √[(1 − t₁)² + (1 − t₂)²]/|δ|,
σ_d = σₕ √(t₁² + t₂²)/|δ|.

Both diverge as t₁ → t₂. Two readings with equal real parts do not fix the centre of the circle.

The tangential part of dh is τ = ρ dθ − sin θ dc. With dξ = −dθ/(2t) and sin θ = −2ξt,

dξ = −τ/(2ρt) + ξ dc/ρ.

Put Δ = ω₁ξ₁ − ω₂ξ₂. Differentiating the two linear equations for κ and ω₀² gives

dκ/κ = −dc/ρ + (ω₁τ₁/t₁ − ω₂τ₂/t₂)/(2ρΔ),
d(ω₀²) = κω₁ω₂(ξ₁τ₂/t₂ − ξ₂τ₁/t₁)/(2ρΔ).

The shift dc cancels from the second line, so radial errors do not move the inferred resonance frequency to first order. Hence

σ_κ/κ = (σₕ/ρ) √{1/(2δ²) + [(ω₁/t₁)² + (ω₂/t₂)²]/(4Δ²)},
σ_ω₀ = [κω₁ω₂σₕ/(4ρ|Δ|ω₀)] √[(ξ₂/t₁)² + (ξ₁/t₂)²].

The passivity decision calls for the error of W. The width √W is unsuitable for this purpose, because its derivative with respect to W diverges at W = 0, the boundary between the two verdicts. W itself passes smoothly through zero. Define

G₁ = 2κ²g/(1 − d²) − 2W/(g − d),
G₂ = 2dW/(1 − d²) − 2W/(g − d).

Then dW = G₁ dg + G₂ dd + W(ω₁τ₁/t₁ − ω₂τ₂/t₂)/(ρΔ). The second term in each of G₁ and G₂ comes from the dependence of κ on dc. Adding the independent contributions in quadrature gives

σ_W² = σₕ²{[(G₁(1 − t₁) + G₂t₁)² + (G₁(1 − t₂) + G₂t₂)²]/δ² + W²[(ω₁/t₁)² + (ω₂/t₂)²]/(ρ²Δ²)}.

For the plus mode W/(2π)² = 14.3 ± 21.9 GHz². The interval of one standard error contains zero, so the data do not settle the sign of W at that level. In the minus mode, |d| and g each lie more than five standard errors below 1.

7. A passive model within the data error

The nonpassive central model can be compared with a passive one that lies close to the same readings. Write dg = k₁ε₁ + k₂ε₂, with k₁ = −(1 − t₂)/δ and k₂ = (1 − t₁)/δ. By the Cauchy–Schwarz inequality, the smallest radial displacement that produces a prescribed dg to first order is

εᵢ = kᵢ dg/(k₁² + k₂²),
√(ε₁² + ε₂²) = σₕ|dg|/σ_g.

Take an assumed target g = 0.999 for the plus mode. The required displacements are 0.0013 at the lower frequency and −0.0034 at the upper one, positive outward from the centre. Their combined length is 0.0037, smaller than σₕ = 0.0057.

Applying the inversion formulas of section 4 to the displaced readings gives g = 0.9990 and d = -0.9685. Both magnitudes are below 1, and the signs of Y₁ and Y₂ are unchanged, so κ remains positive. The plus mode now has W < 0. Together with the unchanged minus mode it forms a stable model whose Hamiltonian matrix has no imaginary eigenvalue. This model is passive, and it departs from the readings by less than one standard error in combined length. The violation found in section 5 belongs to the central fit; the readings do not require it of the transformer.